# Why relativity contracts nickel 4s but expands 3d: potentials from model atoms: verification in Python

```python
# Result under test: in a Ni atom, relativistic kinematics of 4s itself contracts
# 4s, while relativistic kinematics of the core expands 3d through screening.
# Norm-conserving potentials made from the model atoms carry these effects into
# a valence calculation whose kinetic energy is nonrelativistic.
# Hartree atomic units. V: potential, eps: orbital energy, c: speed of light,
# u = r*psi: radial orbital, dens: radial probability density, l: angular momentum.
# Switches: C = core (1s..3p), S = 4s, D = 3d treated by the spin-free Dirac equation.
import numpy as np
from scipy import constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf.dft import libxc

C_LIGHT = 1.0 / constants.fine_structure
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
Z = 28
x = np.linspace(np.log(1e-7), np.log(60.0), 1300)
r = np.exp(x)
w = r * (x[1] - x[0])


def make_basis(l, count):
    exponents = 0.02 * 2.0 ** np.arange(count)
    a = exponents[:, None]
    chi = a ** (0.5 * l + 0.75) * r ** l * np.exp(-a * r * r)
    chi /= np.sqrt(np.sum(chi ** 2 * r * r * w, axis=1))[:, None]
    value = chi * r
    radial = (l / r - 2 * a * r) * value
    angular = np.sqrt(l * (l + 1)) * chi
    overlap = (value * w) @ value.T
    kinetic = 0.5 * ((radial * w) @ radial.T + (angular * w) @ angular.T)
    return value, radial, angular, overlap, kinetic


BASIS = {0: make_basis(0, 30), 1: make_basis(1, 25), 2: make_basis(2, 20)}


def solve(l, V, c=None, count=4):
    """Lowest electronic states; c=None means Schroedinger kinematics."""
    value, radial, angular, S, T = BASIS[l]
    n = len(S)
    Vm = (value * (w * V)) @ value.T
    if c is None:
        eps, vec = eigh(T + Vm, S, subset_by_index=[0, count - 1])
        large, small = vec, None
    else:
        W = (radial * (w * V)) @ radial.T + (angular * (w * V)) @ angular.T
        zero = np.zeros_like(S)
        A = np.block([[Vm, T], [T, W / (4 * c * c) - T]])
        M = np.block([[S, zero], [zero, T / (2 * c * c)]])
        eps, vec = eigh(A, M, subset_by_index=[n, n + count - 1])
        large, small = vec[:n], vec[n:]
    states = []
    marker = np.argmin(abs(r - 3.0))
    for k in range(count):
        u = large[:, k] @ value
        sign = 1.0 if u[marker] > 0 else -1.0
        du = large[:, k] @ (value / r + radial)
        grad = (large[:, k] @ radial) ** 2 + (large[:, k] @ angular) ** 2
        dens = u ** 2
        if c is not None:
            dens = dens + ((small[:, k] @ radial) ** 2
                           + (small[:, k] @ angular) ** 2) / (4 * c * c)
        states.append(dict(eps=eps[k], u=sign * u, du=sign * du,
                           grad=grad, dens=dens, rad=np.sum(w * r * dens)))
    return states


def cumulative(f):
    return CubicSpline(x, f).antiderivative()(x)


def hartree(n):
    outer = cumulative(n)
    return cumulative(n * r) / r + outer[-1] - outer


def screening(n):
    """Hartree + LDA potential and the corresponding interaction energy."""
    rho = np.ascontiguousarray(n / (4 * np.pi * r * r))
    exc, vxc = libxc.eval_xc("LDA,VWN", rho, spin=0, deriv=1)[:2]
    vh = hartree(n)
    energy = np.sum(w * n * (0.5 * vh + np.asarray(exc).reshape(-1)))
    return vh + np.asarray(vxc[0]).reshape(-1), energy


def scf(shells, external, start):
    """shells: name -> (l, index, occupation, relativistic?)."""
    pot = start.copy()
    kinds = {(s[0], s[3]) for s in shells.values()}
    for _ in range(130):
        solved = {(l, rel): solve(l, external[l] + pot, C_LIGHT if rel else None)
                  for l, rel in kinds}
        orb = {name: solved[(s[0], s[3])][s[1]] for name, s in shells.items()}
        rho = sum(s[2] * orb[name]["dens"] for name, s in shells.items())
        new, interaction = screening(rho)
        residual = np.max(abs(r * (new - pot)))
        if residual < 3e-7:
            break
        pot = pot + 0.35 * (new - pot)
    assert residual < 5e-6, "self-consistency not reached"
    band = sum(s[2] * orb[name]["eps"] for name, s in shells.items())
    return dict(orb=orb, pot=pot, rho=rho,
                energy=band - np.sum(w * rho * pot) + interaction)


NUCLEUS = {l: -Z / r for l in range(3)}


def model_atom(switches, ns, nd, start):
    rc = "C" in switches
    shells = {"1s": (0, 0, 2, rc), "2s": (0, 1, 2, rc), "3s": (0, 2, 2, rc),
              "2p": (1, 0, 6, rc), "3p": (1, 1, 6, rc),
              "4s": (0, 3, ns, "S" in switches), "3d": (2, 0, nd, "D" in switches)}
    out = scf(shells, NUCLEUS, start)
    out["valence"] = ns * out["orb"]["4s"]["dens"] + nd * out["orb"]["3d"]["dens"]
    out["core"] = out["rho"] - out["valence"]
    return out


def generate_potential(atom):
    """Norm-conserving s and d potentials from the 3d8 4s2 model atom."""
    screened, rho = {}, 0.0
    for name, l, occupation, radius in (("4s", 0, 2, 2.2), ("3d", 2, 8, 1.0)):
        o = atom["orb"][name]
        i = np.argmin(abs(r - radius))
        R, V = r[i], -Z / r + atom["pot"]
        slope = o["du"][i] / o["u"][i]
        f0 = np.log(o["u"][i] / R ** (l + 1))
        f1 = slope - (l + 1) / R
        f2 = (l * (l + 1) / R ** 2 + 2 * (V[i] - o["eps"]) - slope ** 2
              + (l + 1) / R ** 2)
        p1 = -f1 / (2 * R)
        p2 = (f2 + 2 * p1) / (4 * R * R)
        s = R * R - r[:i] ** 2

        def joined(tau):
            p = f0 + p1 * s + 0.5 * p2 * s ** 2 + tau * (s / R ** 2) ** 3
            return np.concatenate([r[:i] ** (l + 1) * np.exp(p), o["u"][i:]])

        tau = brentq(lambda q: np.sum(w * joined(q) ** 2) - 1, -50, 50, xtol=1e-13)
        t = tau / R ** 6
        ps = p1 + p2 * s + 3 * t * s ** 2
        pss = p2 + 6 * t * s
        d1 = -2 * r[:i] * ps
        d2 = -2 * ps + 4 * r[:i] ** 2 * pss
        V[:i] = o["eps"] + 0.5 * (d2 + d1 ** 2) - 2 * (l + 1) * ps
        screened[l] = V
        rho = rho + occupation * joined(tau) ** 2
    pot = screening(rho)[0]
    return {l: V - pot for l, V in screened.items()}, pot


def pseudo_atom(ionic, ns, nd, start):
    return scf({"4s": (0, 0, ns, False), "3d": (2, 0, nd, False)}, ionic, start)


# Relativistic solver against exact Dirac s levels of the one-electron ion.
gamma = np.sqrt(1 - (Z / C_LIGHT) ** 2)
ion = solve(0, -Z / r, C_LIGHT)
exact = [C_LIGHT ** 2 * (1 / np.sqrt(1 + (Z / C_LIGHT / (k + gamma)) ** 2) - 1)
         for k in range(2)]
for k in range(2):
    assert abs(ion[k]["eps"] - exact[k]) < 5e-3  # finite Gaussian basis at the cusp
print(f"Speed of light: {C_LIGHT:.6f} a.u.; nuclear charge: {Z}")
print(f"Ni27+ 1s energy, basis / exact Dirac: {ion[0]['eps']:.5f} / {exact[0]:.5f} Ha")

guess = (Z - 1) * (1 - 1 / (1 + 1.84 * r) ** 2) / r
none = model_atom("", 2, 8, guess)
atoms = {"none": none}
for label, sw in (("core only", "C"), ("4s only", "S"), ("3d only", "D"),
                  ("valence only", "SD"), ("all", "CSD")):
    atoms[label] = model_atom(sw, 2, 8, none["pot"])
print("All-electron Ni 3d8 4s2: eps4s, eps3d (Ha); <r>4s, <r>3d (bohr)")
for label, a in atoms.items():
    s, d = a["orb"]["4s"], a["orb"]["3d"]
    print(f"  {label:13s} {s['eps']:.6f} {d['eps']:.6f} {s['rad']:.5f} {d['rad']:.5f}")


def change(label, name, key):
    return atoms[label]["orb"][name][key] - none["orb"][name][key]


print("Changes from none: eps4s, eps3d (mHa); <r>4s, <r>3d (0.001 bohr)")
for label in list(atoms)[1:]:
    v = [1000 * change(label, n, k) for k in ("eps", "rad") for n in ("4s", "3d")]
    print(f"  {label:13s} " + " ".join(f"{q:+.3f}" for q in v))
assert change("4s only", "4s", "rad") < 0
assert change("valence only", "4s", "rad") < 0
assert change("3d only", "3d", "rad") < 0
assert change("core only", "3d", "rad") > 0
assert change("4s only", "3d", "eps") > 0

print("Core-valence interaction and its ratio to the summed magnitudes of the parts")
for name in ("4s", "3d"):
    core, val = change("core only", name, "rad"), change("valence only", name, "rad")
    inter = change("all", name, "rad") - core - val
    ratio = abs(inter) / (abs(core) + abs(val))
    print(f"  <r>{name}: {1000 * inter:+.4f} (0.001 bohr), ratio {ratio:.4f}")
    assert ratio < 0.15

# Direct effect: only the orbital's own kinematics changes, the potential is fixed.
V0 = -Z / r + none["pot"]
print("Direct effect in the frozen nonrelativistic potential")
for name, l, k in (("4s", 0, 3), ("3d", 2, 0)):
    o = solve(l, V0)[k]
    rel = solve(l, V0, C_LIGHT)[k]
    weak = solve(l, V0, 4 * C_LIGHT)[k]
    first = np.sum(w * (V0 - o["eps"]) * o["grad"]) / (4 * C_LIGHT ** 2)
    shift, dr = rel["eps"] - o["eps"], rel["rad"] - o["rad"]
    assert abs(16 * (weak["eps"] - o["eps"]) / first - 1) < 0.01
    assert shift < 0 and dr < 0
    print(f"  {name}: exact shift {1000 * shift:+.3f} mHa, first order "
          f"{1000 * first:+.3f} mHa, <r> change {1000 * dr:+.3f} (0.001 bohr)")

# Indirect effect: relativistic core density, nonrelativistic frozen valence density.
delta = atoms["core only"]["core"] - none["core"]
dQ = cumulative(delta * r)
dV = screening(none["rho"] + delta)[0] - screening(none["rho"])[0]
dVH = hartree(delta)
imax, imin = np.argmax(dQ), np.argmin(dQ)
print(f"Extra core charge inside r, maximum: {dQ[imax]:.5f} e at {r[imax]:.4f} bohr")
print(f"Extra core charge inside r, minimum: {dQ[imin]:.5f} e at {r[imin]:.4f} bohr")
print("Indirect effect of core density with valence density frozen")
for name, l, k in (("4s", 0, 3), ("3d", 2, 0)):
    dens = none["orb"][name]["dens"]
    coulomb = np.sum(w * dens * dVH)
    gauss = np.sum(w * dQ * cumulative(dens * r) / r ** 2)
    first = np.sum(w * dens * dV)
    shift = solve(l, V0 + dV)[k]["eps"] - solve(l, V0)[k]["eps"]
    assert abs(coulomb - gauss) < 2e-6
    if name == "3d":
        assert first > 0 and abs(shift / first - 1) < 0.10
    print(f"  {name}: Hartree {1000 * gauss:+.3f}, with xc {1000 * first:+.3f}, "
          f"new eigenvalue {1000 * shift:+.3f} mHa")
mix = atoms["core only"]["orb"]
overlap = max(abs(np.sum(w * mix["4s"]["u"] * mix[n]["u"])) for n in ("1s", "2s", "3s"))
print(f"Largest 4s-core overlap in the core-only atom: {overlap:.6f}")

# Potentials from four atoms, used with nonrelativistic valence kinematics.
labels = ("none", "core only", "valence only", "all")
pseudo, moved, full = {}, {}, {}
worst = 0.0
for label in labels:
    ionic, pot = generate_potential(atoms[label])
    pseudo[label] = pseudo_atom(ionic, 2, 8, pot)
    moved[label] = pseudo_atom(ionic, 1, 9, pot)
    switches = {"none": "", "core only": "C", "valence only": "SD", "all": "CSD"}
    full[label] = model_atom(switches[label], 1, 9, atoms[label]["pot"])
    for name in ("4s", "3d"):
        worst = max(worst, abs(pseudo[label]["orb"][name]["eps"]
                               - atoms[label]["orb"][name]["eps"]))
i_s, i_d = np.argmin(abs(r - 2.2)), np.argmin(abs(r - 1.0))
print(f"Matching radii, s and d: {r[i_s]:.4f} and {r[i_d]:.4f} bohr")
print(f"Largest reference eigenvalue error of the potentials: {1000 * worst:.4f} mHa")
assert worst < 5e-4  # error depends on the basis and the matching radii

print("Potential results, changes from none: <r>4s, <r>3d (0.001 bohr)")
for label in labels[1:]:
    v = [pseudo[label]["orb"][n]["rad"] - pseudo["none"]["orb"][n]["rad"]
         for n in ("4s", "3d")]
    print(f"  {label:13s} {1000 * v[0]:+.3f} {1000 * v[1]:+.3f}")
    assert abs(v[0] - change(label, "4s", "rad")) < 0.006
    if label == "core only":
        assert v[1] > 0
    if label == "valence only":
        assert v[0] < 0

print("Transfer to 3d9 4s1, changes from none: eps4s, eps3d (mHa), potential / full")
for label in labels[1:]:
    parts = []
    for name in ("4s", "3d"):
        p = moved[label]["orb"][name]["eps"] - moved["none"]["orb"][name]["eps"]
        a = full[label]["orb"][name]["eps"] - full["none"]["orb"][name]["eps"]
        assert abs(p - a) < 1.5e-3  # frozen core and linear removal of xc screening
        parts.append(f"{1000 * p:+.3f} / {1000 * a:+.3f}")
    print(f"  {label:13s} " + "; ".join(parts))

print("Promotion energy 3d8 4s2 -> 3d9 4s1 (Ha), potential / full atom")
promotion = {}
for label in labels:
    p = moved[label]["energy"] - pseudo[label]["energy"]
    a = full[label]["energy"] - atoms[label]["energy"]
    promotion[label] = (p, a)
    print(f"  {label:13s} {p:+.6f} / {a:+.6f}")
print("Change of promotion energy from none (mHa), potential / full atom")
for label in labels[1:]:
    p = promotion[label][0] - promotion["none"][0]
    a = promotion[label][1] - promotion["none"][1]
    print(f"  {label:13s} {1000 * p:+.3f} / {1000 * a:+.3f}")
    assert abs(p - a) < 1.5e-3
total = promotion["all"][0] - promotion["none"][0]
print(f"Total relativistic promotion shift from potentials: {total * HARTREE_EV:+.4f} eV")
print("done: every assertion held")
```

Printed output:

```
Speed of light: 137.035999 a.u.; nuclear charge: 28
Ni27+ 1s energy, basis / exact Dirac: -396.17888 / -396.17911 Ha
All-electron Ni 3d8 4s2: eps4s, eps3d (Ha); <r>4s, <r>3d (bohr)
  none          -0.210764 -0.348699 2.82340 1.00382
  core only     -0.211241 -0.342511 2.82334 1.01183
  4s only       -0.215228 -0.340779 2.77952 1.00534
  3d only       -0.210349 -0.350101 2.82660 1.00146
  valence only  -0.214788 -0.342175 2.78272 1.00296
  all           -0.215294 -0.336005 2.78270 1.01103
Changes from none: eps4s, eps3d (mHa); <r>4s, <r>3d (0.001 bohr)
  core only     -0.477 +6.188 -0.057 +8.015
  4s only       -4.463 +7.920 -43.874 +1.519
  3d only       +0.416 -1.402 +3.203 -2.361
  valence only  -4.024 +6.524 -40.681 -0.854
  all           -4.530 +12.694 -40.691 +7.214
Core-valence interaction and its ratio to the summed magnitudes of the parts
  <r>4s: +0.0467 (0.001 bohr), ratio 0.0011
  <r>3d: +0.0525 (0.001 bohr), ratio 0.0059
Direct effect in the frozen nonrelativistic potential
  4s: exact shift -8.977 mHa, first order -8.656 mHa, <r> change -54.598 (0.001 bohr)
  3d: exact shift -7.288 mHa, first order -7.235 mHa, <r> change -6.370 (0.001 bohr)
Extra core charge inside r, maximum: 0.06844 e at 0.1987 bohr
Extra core charge inside r, minimum: 0.00000 e at 0.0000 bohr
Indirect effect of core density with valence density frozen
  4s: Hartree +2.811, with xc +2.971, new eigenvalue +2.950 mHa
  3d: Hartree +33.718, with xc +34.402, new eigenvalue +33.863 mHa
Largest 4s-core overlap in the core-only atom: 0.009169
Matching radii, s and d: 2.2158 and 1.0021 bohr
Largest reference eigenvalue error of the potentials: 0.0991 mHa
Potential results, changes from none: <r>4s, <r>3d (0.001 bohr)
  core only     +0.155 +7.818
  valence only  -41.614 -0.764
  all           -41.409 +7.104
Transfer to 3d9 4s1, changes from none: eps4s, eps3d (mHa), potential / full
  core only     -1.170 / -1.191; +2.308 / +2.547
  valence only  -4.471 / -4.502; +3.080 / +3.208
  all           -5.697 / -5.750; +5.377 / +5.742
Promotion energy 3d8 4s2 -> 3d9 4s1 (Ha), potential / full atom
  none          -0.071716 / -0.074543
  core only     -0.066729 / -0.069389
  valence only  -0.062763 / -0.065470
  all           -0.057748 / -0.060290
Change of promotion energy from none (mHa), potential / full atom
  core only     +4.987 / +5.154
  valence only  +8.953 / +9.073
  all           +13.968 / +14.253
Total relativistic promotion shift from potentials: +0.3801 eV
done: every assertion held
```
